\section*{Extrapolating Oxide Capacitance from the Logarithmic Slope in Accumulation}

\section{Why the largest capacitance is not the oxide capacitance}

The oxide thickness of a metal--oxide--semiconductor (MOS) capacitor is inferred from its oxide capacitance. If the largest capacitance reached in accumulation is taken for the oxide value, the thickness comes out too large, because the accumulation layer has a finite capacitance in series with the oxide. For a 4 nm oxide at 300 K, the exponential charge model used below gives a capacitance of only 0.8653 of the oxide value at 0.45 V from flat band. Read as the oxide capacitance, it would give a thickness of $4/0.8653=4.62$ nm.

A larger voltage helps slowly. In the same model and at the same thickness, coming within 1\% of the oxide capacitance takes an oxide field of about 13 MV/cm, as shown below, which is above the rough breakdown field of 10 MV/cm. For so thin an oxide, the model capacitance therefore stays more than 1\% below the oxide value at fields below breakdown. An extrapolation can reduce the error if a suitable quantity depends on capacitance in a known way.

Let $V$ be the gate voltage measured from flat band, $\psi$ the surface potential relative to the neutral interior, and $Q>0$ the magnitude of the semiconductor charge per area. The substrate is n-type, so $V$, $\psi$ and $Q$ are positive in accumulation; for p-type material $V$ and $\psi$ are replaced by their magnitudes. All capacitances are per area:
\begin{equation}
C=\frac{dQ}{dV},\qquad C_s=\frac{dQ}{d\psi},\qquad \phi=\frac{kT}{q},
\end{equation}
and $C_{ox}$ is the oxide capacitance. The result to be derived is
\begin{equation}
y\equiv\sqrt{\frac{d\ln C}{dV}}
=\frac{1}{\sqrt{2\phi}}\left(1-\frac{C}{C_{ox}}\right).
\label{eq:main}
\end{equation}
Plotted against $C$, the ordinate $y$ is a straight line that reaches zero at $C=C_{ox}$. The law holds for a charge proportional to $e^{\psi/2\phi}$, which is the strong-accumulation limit of the Boltzmann charge.

\section{The accumulation charge}

Assume a one-dimensional layer, a uniform density $N$ of ionised donors, negligible minority carriers and Boltzmann statistics. Let $\Psi(z)$ be the potential at depth $z$, with $\Psi(0)=\psi$ and $\Psi\to0$ in the interior. The electron density is $Ne^{\Psi/\phi}$, the charge density is $qN(1-e^{\Psi/\phi})$, and Poisson's equation with semiconductor permittivity $\varepsilon$ reads
\begin{equation}
\frac{d^2\Psi}{dz^2}=\frac{qN}{\varepsilon}\left(e^{\Psi/\phi}-1\right).
\end{equation}
Multiply by $d\Psi/dz$. The left side becomes the derivative of $\frac12(d\Psi/dz)^2$. Integrating from the interior, where potential and field vanish, to the surface gives
\begin{equation}
\frac12\left(\frac{d\Psi}{dz}\right)^2_{0}
=\frac{qN}{\varepsilon}\left[\phi\left(e^{\psi/\phi}-1\right)-\psi\right].
\end{equation}
Gauss's law gives $Q=\varepsilon|d\Psi/dz|_0$. With $u=\psi/\phi$,
\begin{equation}
Q=Q_0\sqrt{e^u-u-1},\qquad Q_0=\sqrt{2\varepsilon qN\phi}.
\label{eq:full}
\end{equation}
The term $-u$ comes from the donors. When $e^u\gg u+1$,
\begin{equation}
Q\simeq Q_0e^{\psi/2\phi},\qquad C_s\simeq\frac{Q}{2\phi}.
\label{eq:exp}
\end{equation}
The factor 2 arises because the surface density grows as $e^{\psi/\phi}$ while the layer becomes thinner as $e^{-\psi/2\phi}$.

\section{First derivation: through the surface potential}

With a metal gate, no leakage and no trapped charge that changes with bias, the gate voltage divides as
\begin{equation}
V=\psi+\frac{Q}{C_{ox}}.
\label{eq:gauss}
\end{equation}
Fixed oxide charge is already contained in the flat-band voltage. Differentiating with respect to $Q$ gives the series formula
\begin{equation}
\frac1C=\frac1{C_s}+\frac1{C_{ox}}.
\label{eq:series}
\end{equation}
The fraction of a voltage step that falls across the semiconductor is
\begin{equation}
\frac{d\psi}{dV}=\frac{dQ/dV}{dQ/d\psi}=\frac{C}{C_s}=1-\frac{C}{C_{ox}},
\label{eq:divider}
\end{equation}
where the last step is Eq.~\eqref{eq:series} multiplied by $C$. Now differentiate Eq.~\eqref{eq:series} with respect to $V$ at constant $C_{ox}$:
\begin{equation}
\frac{1}{C^2}\frac{dC}{dV}=\frac{1}{C_s^2}\frac{dC_s}{dV}
=\frac{1}{C_s^2}\frac{dC_s}{d\psi}\frac{C}{C_s}.
\end{equation}
Multiplication by $C$ and use of $dC_s/d\psi=C_s\,d\ln C_s/d\psi$ give
\begin{equation}
\frac{d\ln C}{dV}=\left(\frac{C}{C_s}\right)^2\frac{d\ln C_s}{d\psi}
=\left(1-\frac{C}{C_{ox}}\right)^2\frac{d\ln C_s}{d\psi}.
\label{eq:identity}
\end{equation}
One factor of $C/C_s$ is the voltage divider. The other expresses how weakly the total series capacitance responds to a change of $C_s$. This is why a square root is needed to obtain a straight line.

No charge law has been used so far. Equation~\eqref{eq:exp} now gives $\ln C_s=\psi/2\phi+\text{constant}$, hence $d\ln C_s/d\psi=1/(2\phi)$. Since $C_s>0$ implies $C<C_{ox}$, the positive square root of Eq.~\eqref{eq:identity} is Eq.~\eqref{eq:main}.

\section{Second derivation: through the charge}

Solve the exponential law for the potential, $\psi=2\phi\ln(Q/Q_0)$, and insert it in Eq.~\eqref{eq:gauss}:
\begin{equation}
V=2\phi\ln\frac{Q}{Q_0}+\frac{Q}{C_{ox}}.
\label{eq:VQ}
\end{equation}
The voltage is now an explicit function of charge. Its first derivative is
\begin{equation}
\frac1C=\frac{dV}{dQ}=\frac{2\phi}{Q}+\frac1{C_{ox}}.
\label{eq:invC}
\end{equation}
Differentiate this with respect to $V$, using $dQ/dV=C$:
\begin{equation}
-\frac1{C^2}\frac{dC}{dV}=-\frac{2\phi}{Q^2}C
\quad\Longrightarrow\quad
\frac{d\ln C}{dV}=\frac{2\phi C^2}{Q^2}.
\label{eq:second}
\end{equation}
The charge is eliminated with Eq.~\eqref{eq:invC}, which multiplied by $C$ reads
\begin{equation}
\frac{2\phi C}{Q}=1-\frac{C}{C_{ox}}
\quad\Longrightarrow\quad
\frac{C^2}{Q^2}=\frac{1}{4\phi^2}\left(1-\frac{C}{C_{ox}}\right)^2 .
\label{eq:elim}
\end{equation}
Substitution in Eq.~\eqref{eq:second} leaves the prefactor $2\phi/(4\phi^2)=1/(2\phi)$, and the positive root is again Eq.~\eqref{eq:main}.

This route also shows how slowly $C$ approaches $C_{ox}$. Inserting $C$ from Eq.~\eqref{eq:invC} in Eq.~\eqref{eq:elim},
\begin{equation}
1-\frac{C}{C_{ox}}=\frac{2\phi}{2\phi+Q/C_{ox}}.
\end{equation}
A deficit of 1\% needs an oxide drop $Q/C_{ox}=99\times2\phi$. At 300 K, where $\phi=25.852$ mV, this is 5.12 V, or 12.8 MV/cm across 4 nm. The figure is a property of the model only: at that field the Boltzmann surface density in silicon would be about 80 times the effective density of states, and with Fermi--Dirac statistics the classical deficit there is still 3.8\%.

\section{What each derivation assumes}

Both derivations need the voltage balance, Eq.~\eqref{eq:gauss}, and a constant $C_{ox}$. They differ in what they ask of the semiconductor.

The second starts from $\psi(Q)$ in closed form, although only its derivative $d\psi/dQ$ enters the result. It shows at once what a constant series layer does. A layer of capacitance $C_d$ adds $Q/C_d$ to Eq.~\eqref{eq:VQ}, so that $1/C_{ox}$ is replaced by $1/C_{ox}+1/C_d$. The line keeps its intercept $1/\sqrt{2\phi}$, but its zero moves to
\begin{equation}
C^*=\frac{C_{ox}C_d}{C_{ox}+C_d}<C_{ox}.
\label{eq:layer}
\end{equation}
The plot cannot distinguish such a layer from oxide.

The first derivation uses only the logarithmic slope of $C_s$. A constant added to the exponential charge therefore does no harm. It also gives a converse: if $y=a(1-C/C_{ox})$ with constant $a$ and the true $C_{ox}$, then $d\ln C_s/d\psi=a^2$, and $C_s$ is exponential in $\psi$ over that range.

It further gives the sign of the error when the charge is not exponential. Write $y=h(1-C/C_{ox})$ with $h=\sqrt{d\ln C_s/d\psi}$, regarded as a function of $C$. Then
\begin{equation}
\frac1y\frac{dy}{dC}=\frac1h\frac{dh}{dC}-\frac1{C_{ox}-C}.
\end{equation}
As long as this is negative, the tangent at $C$ reaches zero at
\begin{equation}
C^*=C+\left[\frac1{C_{ox}-C}-\frac1h\frac{dh}{dC}\right]^{-1}.
\label{eq:tangent}
\end{equation}
If $h$ grows with $C$, the bracket is smaller than $1/(C_{ox}-C)$ and the extrapolation overshoots $C_{ox}$. If $h$ falls, it stops short.

\section{Two limits of the charge law}

\subsection{Too little accumulation}

For the full Boltzmann charge, Eq.~\eqref{eq:full}, differentiation gives
\begin{equation}
C_s=\frac{Q_0}{2\phi}\frac{e^u-1}{\sqrt{e^u-u-1}},
\end{equation}
and the derivative of its logarithm is
\begin{equation}
\phi\frac{d\ln C_s}{d\psi}=\frac{e^u}{e^u-1}-\frac{e^u-1}{2(e^u-u-1)}.
\end{equation}
To first order in $e^{-u}$ the first term is $1+e^{-u}$. The second is
\begin{equation}
\frac12\,\frac{1-e^{-u}}{1-(u+1)e^{-u}}\simeq\frac12\left(1+ue^{-u}\right).
\end{equation}
Their difference is
\begin{equation}
\phi\frac{d\ln C_s}{d\psi}\simeq\frac12+e^{-u}\left(1-\frac u2\right).
\label{eq:dopant}
\end{equation}
For $u>2$ the correction is negative, and its magnitude $e^{-u}(u/2-1)$ has the derivative $e^{-u}(3-u)/2$. Beyond $u=3$ this approximate deficit shrinks, $h$ rises with $C$, and the extrapolation overshoots. The value 3 belongs to the first-order expansion and does not mark the onset of overshoot for the full charge.

\subsection{Too much accumulation}

Boltzmann statistics fail when the surface electron density $n_s$ approaches the effective density of states $N_c$. In the strongly degenerate limit of a classical, parabolic-band layer, the density grows as $\psi^{3/2}$. The integral of Poisson's equation then gives $Q^2\propto\psi^{5/2}$, so that $Q\propto\psi^{5/4}$ and $C_s\propto\psi^{1/4}$. Hence
\begin{equation}
\frac{d\ln C_s}{d\psi}=\frac1{4\psi},\qquad
y=\frac{1}{2\sqrt{\psi}}\left(1-\frac C{C_{ox}}\right).
\end{equation}
These forms are asymptotic. The power laws hold in $\psi-\psi_0$, where $q\psi_0$ is the distance from the bulk Fermi level to the band edge, 0.145 eV for the silicon of the example below, and $\psi_0$ has been dropped. For that silicon $\psi\,d\ln C_s/d\psi$ is still 0.80 at an oxide field of 5.6 MV/cm and 0.46 at 13 MV/cm, so the value $1/4$ is not reached below breakdown and only the trend is used here. Now $h$ falls as $C$ rises, and by Eq.~\eqref{eq:tangent} the extrapolated value is too small. For a classical layer, the law thus requires the intermediate range $N\ll n_s\ll N_c$. At the doping of the example this range is narrow: with Fermi--Dirac statistics $\phi\,d\ln C_s/d\psi$ peaks at 0.44 near 0.24 V and never reaches $1/2$. Quantum confinement is a separate limitation, which can matter even within this range.

\section{Worked example}

Take 4 nm of SiO$_2$ on n-type (001) silicon with $N=10^{17}$ cm$^{-3}$ at 300 K. With relative permittivities 3.9 and 11.7, $C_{ox}=0.86328\ \mu$F/cm$^2$ and $Q_0=0.02929\ \mu$C/cm$^2$. The ideal intercept is $1/\sqrt{2\phi}=4.3978$ V$^{-1/2}$. Numerical differentiation of the charge that solves Eq.~\eqref{eq:VQ} gives

\begin{center}
\begin{tabular}{ccc}
$V$ (V) & $C$ ($\mu$F/cm$^2$) & $y$ (V$^{-1/2}$)\\
0.25 & 0.65962 & 1.03750\\
0.35 & 0.71401 & 0.76046\\
0.45 & 0.74698 & 0.59250
\end{tabular}
\end{center}

The first and last rows determine a slope
\begin{equation}
\frac{0.59250-1.03750}{0.74698-0.65962}=-5.094
\end{equation}
in V$^{-1/2}$ per $\mu$F/cm$^2$, and the zero lies at
\begin{equation}
C^*=0.74698+\frac{0.59250}{5.094}=0.8633\ \mu\text{F/cm}^2 .
\end{equation}
This recovers $C_{ox}$, although the largest capacitance used is 13.5\% below it.

The remaining results are straight-line fits to synthetic curves over the fixed window 0.25--0.45 V; errors are relative to the true $C_{ox}$. The full Boltzmann charge gives $0.8693\ \mu$F/cm$^2$, an error of $+0.7\%$. The sign agrees with Eq.~\eqref{eq:dopant}, because $u=3$ is already reached near 0.21 V. In the window 1.0--1.4 V the error falls to $+0.02\%$, as the strong-accumulation limit requires. That window tests the mathematics and is not a recipe: at 0.45 V the Boltzmann surface density is already $1.0\times10^{19}$ cm$^{-3}$, or 0.37 of $N_c$.

For the Boltzmann charge in the lower window, the intercept is less accurate than the zero. Interpreted through Eq.~\eqref{eq:main}, the fit in the lower window gives an apparent $kT/q$ of 29.0 mV instead of 25.9 mV, an error of 12\%. The ideal zero does not depend on temperature, but the dopant error does: at 400 K, with doping and voltage window unchanged, it is $+1.3\%$.

\section{Real silicon capacitors}

An oxide of a few nanometres on silicon doped near $10^{17}$ cm$^{-3}$ lies in the range of real MOS transistors, and the permittivities and masses used here are rough typical values. The assumption that real silicon breaks most strongly, among those sized here, is that of a classical electron gas. Fermi--Dirac statistics alone change the extrapolation error to $-1.3\%$. Electrons are also confined near the surface, and their density is suppressed next to the oxide. A self-consistent Schr\"odinger--Poisson calculation with both valley orientations and Fermi statistics gives $0.809\ \mu$F/cm$^2$, an error of $-6.3\%$. The inferred thickness is then 4.27 nm instead of 4.00 nm. This calculation assumes parabolic bands and an impenetrable oxide wall, and omits exchange and correlation, so it sizes the effect and does not replace a measurement.

The sign is that of the series layer in Eq.~\eqref{eq:layer}, but a constant layer is not the whole explanation. Added to an exponential charge it would leave the intercept unchanged, whereas the quantum curve has an apparent $kT/q$ of 37.75 mV, calculated on a 0.2 nm mesh. A constant layer adjusted to give the same zero yields only 29 mV with the full Boltzmann charge and 27 mV with the classical Fermi charge. The quantum plot is also very straight: its largest deviation from the fitted line is 0.03\% of the largest ordinate, compared with 0.42\% for the classical Fermi curve, whose extrapolation is better. Straightness over a finite window therefore does not by itself show that the zero is the true $C_{ox}$. The extrapolation still improves on the largest capacitance in the window, which for the quantum curve is 22\% below $C_{ox}$.

Interface traps may follow the slow bias sweep but not the small measuring signal. With trap capacitance $C_{it}$, the sweep obeys $dV/d\psi=(C_{ox}+C_s+C_{it})/C_{ox}$, while the measured capacitance is still $C_{ox}C_s/(C_{ox}+C_s)$. Its logarithmic derivative with respect to $\psi$ is $C_{ox}/(C_{ox}+C_s)$ times that of $C_s$. Dividing by $dV/d\psi$ and comparing with the trap-free case at the same $C$ gives
\begin{equation}
\frac{y_{\rm trap}}{y}=\sqrt{\frac{C_{ox}+C_s}{C_{ox}+C_s+C_{it}}}.
\end{equation}
For $10^{11}$ traps per cm$^2$ and eV, $C_{it}=0.016\ \mu$F/cm$^2$. At 0.45 V the Boltzmann charge gives $C_s=5.79\ \mu$F/cm$^2$, and the ordinate at the same $C$ falls by 0.12\%. This case applies to slow traps only. At a surface density of $10^{19}$ cm$^{-3}$ the capture time $1/(\sigma v n_s)$, with $v\approx10^7$ cm/s and a cross section $\sigma$ between $10^{-14}$ and $10^{-18}$ cm$^2$, is about $10^{-12}$ to $10^{-8}$ s, so interface traps near the Fermi level also follow a 1 MHz signal and $C_{it}$ adds to $C_s$ in the measured capacitance. In either case the effect on the zero is small at this trap density: the Boltzmann error moves from $+0.69\%$ to $+0.73\%$ for slow traps and to $+0.75\%$ for fast ones.

At the same point the oxide field is 0.83 MV/cm, well below the rough breakdown value. A semiclassical estimate of direct tunnelling, with a rough barrier of 3.1 eV and oxide mass of 0.4 electron masses, contains the factor $e^{-44.4}$ and gives a leakage scale of $2\times10^{-13}$ A/cm$^2$. The exponent is proportional to thickness when the oxide drop is held fixed. At 2 nm the exponential factor is therefore larger by $e^{22.2}\approx4\times10^9$. The same drop across half the thickness also doubles the charge, which by Eq.~\eqref{eq:exp} makes the surface density about four times larger; that density would exceed $N_c$, and Fermi--Dirac statistics reduce the factor to 3.4. The estimate rises to a few times $10^{-3}$ A/cm$^2$, and the neglect of leakage must then be examined again. The numerical output lists the fits and the inputs behind these estimates.

\section*{Calculated quantities}
\begin{verbatim}
Temperature: 300 K; kT/q: 25.852 mV
Donor density: 1.00e+17 cm^-3
Oxide thickness: 4.00 nm
Relative permittivity, Si: 11.7; SiO2: 3.9
True Cox: 0.86328 uF/cm2 = 8.6328e-03 F/m2
Charge prefactor Q0: 0.02929 uC/cm2
Ideal intercept: 4.3978 V^-1/2
Ideal slope: -5.0943 V^-1/2 per uF/cm2
Pure exponential charge:
 V=0.25 V: C=0.65962 uF/cm2, C/Cox=0.7641
  ordinate=1.03750, line=1.03750 V^-1/2
 V=0.35 V: C=0.71401 uF/cm2, C/Cox=0.8271
  ordinate=0.76046, line=0.76046 V^-1/2
 V=0.45 V: C=0.74698 uF/cm2, C/Cox=0.8653
  ordinate=0.59250, line=0.59250 V^-1/2
Dopant correction at u=12, times exp(u): -5.0005
 its leading formula: -5.0000
Poisson solver error at u=4.5: Boltzmann 0.226 %, Fermi 0.187 %
Fit window: 0.25 to 0.45 V
High fit window: 1.00 to 1.40 V
Boltzmann+dopants: zero=0.86927 uF/cm2, error=+0.69 %
 EOT=3.972 nm, largest C/Cox=0.8703
 apparent kT/q=28.98 mV, max misfit/max ordinate=0.22 %
Boltzmann, high window: zero=0.86348 uF/cm2, error=+0.02 %
 EOT=3.999 nm, largest C/Cox=0.9594
 apparent kT/q=26.23 mV, max misfit/max ordinate=0.01 %
Boltzmann, 400 K: zero=0.87427 uF/cm2, error=+1.27 %
 EOT=3.950 nm, largest C/Cox=0.8257
 apparent kT/q=40.00 mV, max misfit/max ordinate=0.27 %
Fermi classical: zero=0.85194 uF/cm2, error=-1.31 %
 EOT=4.053 nm, largest C/Cox=0.8630
 apparent kT/q=26.33 mV, max misfit/max ordinate=0.42 %
Fermi quantum: zero=0.80896 uF/cm2, error=-6.29 %
 EOT=4.269 nm, largest C/Cox=0.7826
 apparent kT/q=37.75 mV, max misfit/max ordinate=0.03 %
Si masses: 0.916, 0.190 m0; Nc: 2.738e+19 cm^-3
Boltzmann state at 0.45 V: psi/phi=4.611, psi=0.1192 V
 Q=0.2856 uC/cm2; Cs=5.7910 uF/cm2
 surface density=1.006e+19 cm^-3; ratio to Nc=0.368
 oxide field=0.827 MV/cm; oxide drop=0.3308 V
Trap density: 1.0e+11 cm^-2 eV^-1; Cit=0.0160 uF/cm2
 trap change of ordinate: -0.120 %
Tunnel barrier: 3.1 eV; oxide mass: 0.4 m0
 WKB exponent=44.40; leakage scale=2.37e-13 A/cm2
 leakage conductance/(omega C) at 100 kHz: 1.94e-11
\end{verbatim}
